\section*{What a Fowler–Nordheim slope says about barrier height and tunnelling mass}

\section*{Question}

I measured the current through a 10 nm oxide on a metal electrode and plotted $\ln(J/F^2)$ against $1/F$, where $J$ is the current density and $F$ the oxide field. The points lie on a good straight line. I put its slope into the Fowler--Nordheim formula with a tunnelling mass of $0.4$ electron masses and obtained a barrier height of 3.2 eV. A colleague used another mass and got another height from the same line. Does the straight line not show that my height is right? If it does not, can different barriers really give the same slope, or do they differ slightly in a way that better data would reveal?

\section*{Answer}

The straight line supports the tunnelling law, but not your height separately from your mass. In the standard model the slope depends on the product $m\phi^3$, where $\phi$ is the barrier height above the emitter Fermi level and $m$ is the tunnelling mass in units of the electron mass $m_e$. Within that model the equality of slopes along a curve of constant $m\phi^3$ is exact, as the following derivation shows.

\subsection*{The current depends on field through one parameter}

Take a free-electron metal at zero temperature and an oxide with a uniform field and an isotropic parabolic mass. Let $e>0$ be the elementary charge and $F>0$ the field magnitude, so that the barrier falls by $eFx$ at distance $x$ from the emitter. The wavevector $k_\perp$ parallel to the interface is conserved. For an electron of energy $E$, the decay constant $\kappa$ in the oxide obeys
\begin{equation}
\frac{\hbar^2\kappa^2}{2mm_e}=h-eFx,\qquad
h=\phi+E_F-E+\frac{\hbar^2k_\perp^2}{2mm_e}.
\end{equation}
The last term is the transverse kinetic energy in the oxide. It is not available for motion through the barrier, so it raises the effective height $h$.

The WKB transmission is $D=\exp(-2\int\kappa\,dx)$, taken from the interface to the turning point $x=h/(eF)$. Since
\begin{equation}
\int_0^{h/eF}\sqrt{h-eFx}\,dx=\frac{2h^{3/2}}{3eF},
\end{equation}
we have
\begin{equation}
D(h)=\exp\left[-\frac{4\sqrt{2mm_e}\,h^{3/2}}{3\hbar eF}\right].
\end{equation}

Now add the emitter states. With two spins,
\begin{equation}
J=2e\int\frac{d^3k}{(2\pi)^3}\,v_xD .
\end{equation}
At fixed $k_\perp$, $v_x\,dk_x=dE/\hbar$, and the transverse area element is $2\pi k_\perp dk_\perp$. Hence
\begin{equation}
J=\frac{e}{2\pi^2\hbar}\int dE\int k_\perp dk_\perp\,D(h).
\end{equation}
Set $\varepsilon=E_F-E$ and $w=\hbar^2k_\perp^2/(2mm_e)$. Then $k_\perp dk_\perp=mm_e\,dw/\hbar^2$ and $h=\phi+\varepsilon+w$. All states with the same $y=\varepsilon+w$ have the same transmission. At fixed $y$, $\varepsilon$ runs from 0 to $y$, which supplies a factor $y$:
\begin{equation}
J=\frac{emm_e}{2\pi^2\hbar^3}\int_0^\infty y\,D(\phi+y)\,dy .
\end{equation}

The infinite upper limit is the deep-Fermi-sea assumption. Real emitter states satisfy $\varepsilon\le E_F$ and $w\le(E_F-\varepsilon)/m$. For $m\le1$, every state wrongly added therefore has $y\ge E_F$, where $D$ is negligible if $E_F$ is many times the energy over which $D$ decays.

Finally put $y=\phi x$, where $x$ is now a dimensionless integration variable:
\begin{equation}
J=\frac{emm_e\phi^2}{2\pi^2\hbar^3}\,G(B/F),\qquad
B=\frac{4\sqrt{2mm_e}\,\phi^{3/2}}{3e\hbar},
\label{eq:scaling}
\end{equation}
\begin{equation}
G(\beta)=\int_0^\infty x\,e^{-\beta(1+x)^{3/2}}dx .
\end{equation}
The factor before $G$ does not contain the field. It shifts $\ln J$ vertically and has no effect on its slope. Two barriers with the same $B$ thus have the same slope at every field, and
\begin{equation}
m(\phi)=m_0\left(\frac{\phi_0}{\phi}\right)^3
\end{equation}
is the family through a chosen pair $(\phi_0,m_0)$. Better slope data cannot select a member within this model.

\subsection*{Recovering the usual straight line}

For a strong barrier, $\beta=B/F\gg1$. Substitute $t=(1+x)^{3/2}-1$, so that $x=(1+t)^{2/3}-1$ and $dx=\frac23(1+t)^{-1/3}dt$:
\begin{equation}
G=\frac23e^{-\beta}\int_0^\infty
\left[(1+t)^{1/3}-(1+t)^{-1/3}\right]e^{-\beta t}dt .
\end{equation}
The bracket is $\frac23t-\frac13t^2+\cdots$. With $\int te^{-\beta t}dt=1/\beta^2$ and $\int t^2e^{-\beta t}dt=2/\beta^3$,
\begin{equation}
G=\frac{4e^{-\beta}}{9\beta^2}
\left(1-\frac1\beta+\cdots\right).
\end{equation}
Because $B^2=32mm_e\phi^3/(9e^2\hbar^2)$, the masses cancel from the leading prefactor:
\begin{equation}
J\simeq\frac{e^3F^2}{16\pi^2\hbar\phi}\,e^{-B/F}.
\label{eq:law}
\end{equation}
The correction $-1/\beta=-F/B$ changes the slope only slightly. Differentiating it with respect to $1/F$ gives $F^2/B=B/\beta^2$, so the slope is $-B(1-1/\beta^2+\cdots)$. In this regime a measured slope fixes $B$, and therefore $m\phi^3$.

Taking the logarithmic differential of $B^2\propto m\phi^3$ gives $2\,\delta B/B=\delta m/m+3\,\delta\phi/\phi$, or
\begin{equation}
\frac{\delta\phi}{\phi}=\frac23\frac{\delta B}{B}
-\frac13\frac{\delta m}{m}.
\end{equation}
A small slope error does not imply a small height error unless the mass is also known.

\subsection*{Three barriers with one slope}

Take $\phi_0=3.2$ eV, $m_0=0.4$ and an emitter Fermi energy of 11.7 eV. These are rough values for aluminium on SiO$_2$. The product is $m_0\phi_0^3=0.4\times3.2^3=13.107\ \mathrm{eV}^3$. For heights of 2.6 and 4.0 eV, the family rule gives
\begin{align}
m(2.6\ \mathrm{eV})&=0.4(3.2/2.6)^3=0.746,\\
m(4.0\ \mathrm{eV})&=0.4(3.2/4.0)^3=0.205.
\end{align}
The formula for $B$ gives 247.3 MV/cm for all three. Equivalently, $B=68.31\sqrt{m\phi^3}$ MV/cm with $\phi$ in eV.

I integrated the current numerically over $E$ and $k_\perp$ at seven fields from 7 to 10 MV/cm, equally spaced in $1/F$, and fitted a straight line. Each member has a WKB slope magnitude of 247.05 MV/cm. This is 0.10\% below $B$. The estimate $1/\beta^2$ at the middle of the plot, where $\beta\approx30$, is 0.11\%. Keeping 3.2 eV but changing the mass to 0.5 leaves the family and raises the fitted slope to 276.3 MV/cm. The factor $\sqrt{0.5/0.4}$ takes $B$ to 276.5 MV/cm, and the finite-field correction, slightly smaller now because $\beta$ is larger, lowers the fitted value by 0.08\%.

WKB is itself an approximation. For the same triangular barrier the Schr\"odinger equation has Airy-function solutions, which can be matched to the metal waves by continuity of $\psi$ and $\psi'/\text{mass}$. With that transmission the slopes, in order of increasing height, are 247.12, 247.08 and 247.03 MV/cm. The equality is no longer exact, but the whole spread is 0.04\% of the slope.

Suppose the 3.2 eV Airy curve is your data. Solving the slope formula for height gives $\phi=(247.08/68.31)^{2/3}m^{-1/3}=2.356\,m^{-1/3}$ eV. The same line then yields:
\begin{center}
\begin{tabular}{cc}
assumed $m$ & inferred $\phi$ (eV)\\
0.2 & 4.03\\
0.3 & 3.52\\
0.4 & 3.20\\
0.5 & 2.97\\
1.0 & 2.36
\end{tabular}
\end{center}
You and your colleague can both have done the arithmetic correctly.

\subsection*{Why the intercept is weak evidence}

The intercept does differ. On the family, equation \eqref{eq:law} gives $J\propto1/\phi$, so at fixed field the 2.6 and 4.0 eV members carry 1.23 and 0.80 times the WKB current of the 3.2 eV member. To use this you need the emitting area, since an error of $4.0/2.6=1.54$ in area hides the whole range. You also need an accurate slope for the extrapolation to $1/F=0$. If the line is well known at 9 MV/cm, where $B/F=27.5$, a slope error of $\ln(1.54)/27.5=1.6\%$ shifts the intercept by the same amount.

The supply model matters too. If one assigns $D$ by the emitter's normal energy, the transverse term in $h$ becomes $\hbar^2k_\perp^2/(2m_e)$. The factor $mm_e$ from $k_\perp dk_\perp$ is then replaced by $m_e$. The current gains a factor $1/m$, which is proportional to $\phi^3$ on the family, and $J\propto\phi^2$. The relative currents become 0.66, 1 and 1.56, the opposite trend. For $m\ne1$ this rule does not follow from an isotropic oxide mass with conserved $k_\perp$, but using it would reverse the conclusion drawn from an intercept.

There is also partial reflection at the interface. For normal incidence let the metal wave be $e^{ikx}+re^{-ikx}$ and let the barrier wave start as $\psi_0$ with derivative $-\kappa\psi_0$. Define $v_e=\hbar k/m_e$ and $v_b=\hbar\kappa/(mm_e)$. Matching gives
\begin{equation}
1+r=\psi_0,\qquad 1-r=i\frac{v_b}{v_e}\psi_0 .
\end{equation}
Adding these gives $|\psi_0|^2=4v_e^2/(v_e^2+v_b^2)$. The outgoing solution is proportional to $\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)$, where $z$ falls linearly with $x$ at a rate $q$ and $\kappa=q\sqrt z$. The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}=1/\pi$ gives this solution the flux $\hbar q/(\pi mm_e)$. At the interface, where $z\gg1$, its squared modulus is $\mathrm{Bi}^2\simeq e^{4z^{3/2}/3}/(\pi\sqrt z)=1/(\pi\sqrt z\,D)$. The transmitted flux is therefore $v_b|\psi_0|^2D$. Division by the incident flux $v_e$ yields
\begin{equation}
T\simeq\frac{4v_ev_b}{v_e^2+v_b^2}\,D .
\end{equation}
At the Fermi level $v_b/v_e=\sqrt{\phi/(mE_F)}=0.827$ for the reference barrier, so the factor is 1.96. The full Airy calculation gives a current ratio of 1.97. Across the family the Airy currents relative to the reference are 1.06, 1 and 0.78. The step from 3.2 to 2.6 eV, which WKB put at 23\%, has shrunk to 6\%.

\subsection*{A measurement that separates height and mass}

The derivation needs a triangular exit, $eFd>\phi$, with $d$ the oxide thickness. Here the longest tunnelling distance at the Fermi level with $k_\perp=0$ is $4.0\ \mathrm{eV}/(0.7\ \mathrm{eV/nm})=5.7$ nm, inside the 10 nm film. If instead $eFd<\phi$, the electron crosses a trapezoid. Integrating $2\kappa$ from 0 to $d$ at the Fermi level with $k_\perp=0$ gives the exponent
\begin{equation}
\frac BF\left[1-\left(1-\frac{eFd}{\phi}\right)^{3/2}\right]
\longrightarrow \frac{3eBd}{2\phi}=2\kappa_0d
\qquad(eFd\ll\phi),
\end{equation}
where $\kappa_0=\sqrt{2mm_e\phi}/\hbar$. This limit depends on $m\phi$, not on $m\phi^3$. To extract $2\kappa_0$ from a measured current, the sum over $k_\perp$ must be included. At a small fixed voltage, with $\kappa^2=\kappa_0^2+k_\perp^2$, the WKB current density is proportional to
\begin{equation}
\int_{\kappa_0}^\infty\kappa\,e^{-2\kappa d}\,d\kappa
=\frac{\kappa_0e^{-2\kappa_0d}}{2d}\left(1+\frac1{2\kappa_0d}\right).
\end{equation}
For $2\kappa_0d\gg1$ the slope of $\ln(Jd)$ against $d$ is therefore close to $-2\kappa_0$. The slope of $\ln J$ alone would be steeper by about $1/d$, or 3\% for the reference barrier near 2.75 nm. The two electrodes must be identical. Between different electrodes the barrier is tilted even at zero bias, and the attenuation reflects both heights: a far side 0.5 eV higher would make a 3.2 eV emitter barrier appear as about 3.08 eV. A series of thin oxides between identical electrodes, with the same barrier and mass as the thick film, measured at low bias and analysed in this way, supplies the missing equation:
\begin{equation}
\phi=\frac{3eB}{2(2\kappa_0)}.
\label{eq:recover}
\end{equation}

For the three members, at the Fermi energy and normal incidence, matching waves at both faces of rectangular barriers 2.5 and 3.0 nm thick gives attenuation rates $2\kappa_0$ of 14.27, 11.59 and 9.27 nm$^{-1}$. They differ strongly although the high-field slopes coincide. For the middle member, $B=24.708$ V/nm from the Airy slope, and \eqref{eq:recover} gives $1.5\times24.708/11.592=3.20$ eV with no assumed mass.

This separation neglects the image force, which acts from both electrodes in a thin film, and it still assumes a parabolic band. In the oxide gap a two-band relation is
\begin{equation}
\frac{\hbar^2\kappa^2}{2mm_e}=v\left(1-\frac v{E_g}\right),
\end{equation}
where $v$ is the depth below the conduction-band edge and $E_g$ the gap. Since $v=\phi-eFx$, the Fermi-level exponent at $k_\perp=0$ is $(2/eF)\int_0^\phi\kappa(v)\,dv$. It is still proportional to $1/F$, so a straight plot does not reveal the dispersion. For small $\phi/E_g$, expanding the square root reduces the slope by the factor
\begin{equation}
\frac{3}{2\phi^{3/2}}\int_0^\phi v^{1/2}
\left(1-\frac{v}{2E_g}\right)dv
=1-\frac{3\phi}{10E_g}.
\end{equation}
With $E_g=9$ eV, numerical integration of the full relation gives 0.885 at 3.2 eV. Applying \eqref{eq:recover} to such an oxide returns 3.53 eV instead of 3.2 eV, 10\% too high.

\subsection*{Setting the model beside your oxide}

For a real aluminium/SiO$_2$ capacitor, a height near 3 eV and a mass near 0.4 are rough typical values, and the upper end of the field window is close to typical breakdown. Of the assumptions sized here, the parabolic band has the largest effect on the slope: the two-band relation with the same band-edge mass lowers the leading slope by 11\%. It does not remove the ambiguity. Band-edge masses of 0.904, 0.510 and 0.281 restore the original $B$ at 2.6, 3.2 and 4.0 eV.

Temperature and image force are smaller effects. At 300 K, electrons above $E_F$ meet a lower barrier. Their advantage grows as the field falls, because $D$ then varies faster with energy, so the plot becomes flatter. In WKB the slope changes by $-2.6$, $-1.6$ and $-1.0\%$ for the three original members. The classical image potential, with a relative optical permittivity of 2.1, changes their zero-temperature slopes by $-1.6$, $-1.1$ and $-0.7\%$.

These unequal shifts break the simple rule $m\phi^3=$ constant. I therefore included both effects and solved numerically for new masses, holding the fitted slope at the reference value, now 240.3 MV/cm. The masses are 0.7709, 0.4000 and 0.2005. After a constant factor is removed, the curves differ from the reference by at most about 0.3\% in current at the seven fields. In principle curvature now carries information about the height, but using it would require that precision and an equally accurate model.

The field scale can be a larger problem than temperature or image force. Suppose $10^{12}$ electrons per cm$^2$ are trapped at mid-oxide and stay fixed during the sweep. Gauss's law makes the fields on the two sides of the sheet differ by $en/\varepsilon$, with $n$ the sheet density and $\varepsilon$ the static permittivity. At fixed voltage their average is unchanged, so the cathode field falls by $en/(2\varepsilon)=0.23$ MV/cm for a relative permittivity of 3.9. If you still plot against voltage divided by thickness, the WKB slope rises by 6.1\%, and a mass of 0.4 gives 3.33 eV instead of 3.20 eV.

These estimates leave out interface roughness, defect-assisted current and reflection at the anode. The last omission assumes that scattering in the oxide conduction band destroys the electron's phase.

From your plot I would report $m\phi^3\approx13\ \mathrm{eV}^3$ under the parabolic model. You can quote 3.2 eV as the height conditional on $m=0.4$. To quote it without that condition, you need a separate determination of the mass or the height.
